# Nonlocal projectors at k+G=0: smooth radial factors and solid harmonics: a numerical check

```python
"""
Result under test: a Kleinman-Bylander type projector in reciprocal space,
    B_lm(q) = Omega^(-1/2) * integral exp(-i q.r) beta_l(r) Y_lm(r) d3r
            = 4 pi (-i)^l / sqrt(Omega) * g_l(q) * S_lm(q),
is smooth at q = k+G = 0, and so are its Cartesian derivatives, when it is
built from g_l = f_l/q^l and the real solid harmonics S_lm = q^l Y_lm.
Symbols: beta_l radial projector (zero beyond r_c), f_l its spherical Bessel
transform, chi_n(x) = j_n(x)/x^n, Omega cell volume, D_l channel strength.
Radial integrals: G_lp(q) = integral r^(2+l+2p) beta_l chi_(l+p)(q r) dr,
with g_l = G_l0.  Hartree atomic units throughout.
Real harmonics are ordered mu = -l..l, sine type for mu < 0, cosine otherwise.
"""
from math import factorial, pi, sqrt
import numpy as np
import mpmath as mp
from scipy.interpolate import CubicSpline
from scipy.special import spherical_jn, lpmv, eval_legendre

# ---------------------------------------------------------------- parameters
A_CELL, C_CELL = 6.0, 8.0            # tetragonal cell edges, bohr
R_C = 2.0                            # projector radius, bohr
STRENGTH = {0: 1.0, 1: -1.0, 2: 3.0} # D_l, hartree
E_CUT = 6.0                          # kinetic cutoff at Gamma, hartree
OMEGA = A_CELL**2 * C_CELL

nodes, weights = np.polynomial.legendre.leggauss(60)
R = 0.5 * R_C * (nodes + 1)
WR = 0.5 * R_C * weights


def shape(l, r):
    return r**l * (1 - (r / R_C)**2)**3


AMPLITUDE = [1 / sqrt(np.sum(WR * R**2 * shape(l, R)**2)) for l in range(4)]


def beta(l, r):
    return AMPLITUDE[l] * shape(l, r)


# ---------------------------------------------------------------- algorithm
def chi(n, x):
    """j_n(x)/x^n: power series below x = 1, Bessel function above."""
    x = np.asarray(x, dtype=float)
    term = np.ones_like(x)
    for odd in range(1, 2 * n + 2, 2):
        term = term / odd
    small = np.minimum(x, 1.0)
    series = term.copy()
    for k in range(1, 15):
        term = term * (-0.5 * small**2) / (k * (2 * n + 2 * k + 1))
        series = series + term
    large = np.maximum(x, 1.0)
    return np.where(x < 1.0, series, spherical_jn(n, large) / large**n)


def radial(l, p, q):
    return chi(l + p, np.outer(q, R)) @ (WR * R**(2 + l + 2 * p) * beta(l, R))


def norm(l, m):
    factor = 1 if m == 0 else 2
    return sqrt(factor * (2 * l + 1) / (4 * pi)
                * factorial(l - m) / factorial(l + m))


def solid_harmonics(lmax, q):
    x, y, z = q.T
    q2 = x**2 + y**2 + z**2
    table = [np.zeros((2 * l + 1, len(q))) for l in range(lmax + 1)]
    azimuthal = np.ones(len(q), dtype=complex)
    start = 1.0
    for m in range(lmax + 1):
        previous, current = np.zeros(len(q)), np.full(len(q), start)
        for l in range(m, lmax + 1):
            table[l][l + m] = norm(l, m) * current * azimuthal.real
            if m > 0:
                table[l][l - m] = norm(l, m) * current * azimuthal.imag
            following = ((2 * l + 1) * z * current
                         - (l + m) * q2 * previous) / (l + 1 - m)
            previous, current = current, following
        azimuthal = azimuthal * (x + 1j * y)
        start *= 2 * m + 1
    return table


def gradient_matrices(l):
    """Constant matrices C with dS_l/dq_a = C[a] S_(l-1), for l >= 1."""
    c = np.zeros((3, 2 * l + 1, 2 * l - 1))

    def add(axis, mu, nu, value):
        if abs(nu) <= l - 1:
            ratio = norm(l, abs(mu)) / norm(l - 1, abs(nu))
            c[axis, mu + l, nu + l - 1] += value * ratio

    add(0, 0, 1, -1.0)
    add(1, 0, -1, -1.0)
    add(2, 0, 0, l)
    for m in range(1, l + 1):
        down = 0.5 * (l + m) * (l + m - 1)
        add(0, m, m - 1, down)
        add(0, m, m + 1, -0.5)
        add(1, m, -(m + 1), -0.5)
        add(0, -m, -(m + 1), -0.5)
        add(1, -m, m - 1, down)
        add(1, -m, m + 1, 0.5)
        if m > 1:                      # a sine harmonic with m = 0 is absent
            add(1, m, -(m - 1), -down)
            add(0, -m, -(m - 1), down)
        add(2, m, m, l + m)
        add(2, -m, -m, l + m)
    return c


def projector(l, q):
    """Value, gradient and Hessian of B_lm at every row of q."""
    length = np.linalg.norm(q, axis=1)
    g0, g1, g2 = (radial(l, p, length) for p in range(3))
    table = solid_harmonics(l, q)
    s = table[l]
    ds = np.zeros((3,) + s.shape)
    dds = np.zeros((3, 3) + s.shape)
    if l >= 1:
        c = gradient_matrices(l)
        ds = np.einsum('amn,nq->amq', c, table[l - 1])
    if l >= 2:
        dds = np.einsum('amn,bnk,kq->abmq', c, gradient_matrices(l - 1),
                        table[l - 2])
    qa = q.T[:, None, None, :]
    qb = q.T[None, :, None, :]
    cross = qa * ds[None]
    delta = np.eye(3)[:, :, None, None]
    value = g0 * s
    grad = g0 * ds - g1 * q.T[:, None, :] * s
    hess = (g0 * dds - g1 * (cross + cross.swapaxes(0, 1) + delta * s)
            + g2 * qa * qb * s)
    factor = 4 * pi * (-1j)**l / sqrt(OMEGA)
    return factor * value, factor * grad, factor * hess


# ------------------------------------------- test: scaled Bessel functions
mp.mp.dps = 40


def chi_exact(n, x):
    x = mp.mpf(float(x))
    return mp.sqrt(mp.pi / (2 * x)) * mp.besselj(n + mp.mpf(1) / 2, x) / x**n


err_chi = max(abs(float(chi(n, x) / chi_exact(n, x) - 1))
              for n in range(6) for x in (1e-6, 0.5, 0.999, 1.001, 2.0, 5.0))
assert err_chi < 1e-12

# ------------------------- test: solid harmonics and their derivative rules
def real_harmonic(l, mu, u, phi):
    m = abs(mu)
    angle = np.cos(m * phi) if mu >= 0 else np.sin(m * phi)
    return (-1)**m * lpmv(m, l, u) * norm(l, m) * angle


rng = np.random.default_rng(7)
points = rng.uniform(-0.8, 0.8, (12, 3))
dist = np.linalg.norm(points, axis=1)
cosine = points[:, 2] / dist
azimuth = np.arctan2(points[:, 1], points[:, 0])
S = solid_harmonics(6, points)
err_solid = max(np.max(np.abs(S[l][mu + l]
                              - dist**l * real_harmonic(l, mu, cosine, azimuth)))
                for l in range(7) for mu in range(-l, l + 1))
assert err_solid < 1e-12

step = 1e-4
err_rule = 0.0
for l in range(1, 7):
    C = gradient_matrices(l)
    for axis in range(3):
        shift = step * np.eye(3)[axis]
        numeric = (solid_harmonics(l, points + shift)[l]
                   - solid_harmonics(l, points - shift)[l]) / (2 * step)
        err_rule = max(err_rule, np.max(np.abs(numeric - C[axis] @ S[l - 1])))
    if l >= 2:
        laplacian = sum(C[a] @ gradient_matrices(l - 1)[a] for a in range(3))
        assert np.max(np.abs(laplacian)) < 1e-10
assert err_rule < 1e-5                 # error of the central difference

# ------------------ test: radial integrals against closed form and moments
err_radial = err_moment = 0.0
for l in range(4):
    for q in (0.8, 1.5, 3.0):
        Q = q * R_C
        closed = (AMPLITUDE[l] * R_C**(2 * l + 3) * 48
                  * spherical_jn(l + 4, Q) / Q**(l + 4))
        value = radial(l, 0, np.array([q]))[0]
        err_radial = max(err_radial, abs(value / closed - 1))
        series = 0.0
        for k in range(30):
            moment = np.sum(WR * R**(2 + l + 2 * k) * beta(l, R))
            odd_product = np.prod(np.arange(1.0, 2 * l + 2 * k + 2, 2))
            series += (-0.5 * q * q)**k * moment / (factorial(k) * odd_product)
        err_moment = max(err_moment, abs(series / value - 1))
assert err_radial < 1e-10 and err_moment < 1e-10

# ------- test: value, gradient, Hessian against real-space volume integrals
ru, rw = np.polynomial.legendre.leggauss(40)
uu, uw = np.polynomial.legendre.leggauss(32)
ph = 2 * pi * np.arange(48) / 48
rr, cc, pp = np.meshgrid(0.5 * R_C * (ru + 1), uu, ph, indexing='ij')
volume = (0.5 * R_C * rw[:, None, None] * uw[None, :, None]
          * (2 * pi / 48) * rr**2).ravel()
rr, cc, pp = rr.ravel(), cc.ravel(), pp.ravel()
sine = np.sqrt(1 - cc**2)
xyz = np.array([rr * sine * np.cos(pp), rr * sine * np.sin(pp), rr * cc])
orbitals = [np.array([beta(l, rr) * real_harmonic(l, mu, cc, pp)
                      for mu in range(-l, l + 1)]) for l in range(4)]
stacked = np.concatenate(orbitals)
overlap = (stacked * volume) @ stacked.T
for l in range(4):
    block = slice(l * l, (l + 1)**2)
    assert np.allclose(overlap[block, block], np.eye(2 * l + 1), atol=1e-11)

q_test = np.array([[0, 0, 0], [1e-8, -2e-8, 1e-8], [0, 0, 1.3],
                   [0.4, -0.7, 0.9], [-1.5, 2.0, 1.0]], dtype=float)
err_value = err_grad = err_hess = 0.0
built = [projector(l, q_test) for l in range(4)]
for i, q in enumerate(q_test):
    kernel = np.exp(-1j * (q @ xyz)) * volume / sqrt(OMEGA)
    for l in range(4):
        B, dB, ddB = built[l]
        direct = orbitals[l] @ kernel
        err_value = max(err_value, np.max(np.abs(direct - B[:, i])))
        for a in range(3):
            direct = orbitals[l] @ (-1j * xyz[a] * kernel)
            err_grad = max(err_grad, np.max(np.abs(direct - dB[a, :, i])))
            for b in range(3):
                direct = orbitals[l] @ (-xyz[a] * xyz[b] * kernel)
                err_hess = max(err_hess,
                               np.max(np.abs(direct - ddB[a, b, :, i])))
assert max(err_value, err_grad, err_hess) < 1e-10

# --------------------------------- test: where accuracy at small q is lost
x_small = np.linspace(1e-3, 2e-3, 50)
exact = np.array([float(chi_exact(2, x)) for x in x_small])
trig = ((3 / x_small**2 - 1) * np.sin(x_small) / x_small
        - 3 * np.cos(x_small) / x_small**2)
err_trig = np.max(np.abs(trig / x_small**2 / exact - 1))
err_division = np.max(np.abs(spherical_jn(2, x_small) / x_small**2 / exact - 1))
err_series = np.max(np.abs(chi(2, x_small) / exact - 1))
assert err_trig > 1e-6 and err_division < 1e-11 and err_series < 1e-13

spacing, q_probe = 0.05, 1e-3
grid = spacing * np.arange(81)
g_grid = radial(2, 0, grid)
g_probe = radial(2, 0, np.array([q_probe]))[0]
err_table_f = abs(CubicSpline(grid, grid**2 * g_grid)(q_probe)
                  / q_probe**2 / g_probe - 1)
err_table_g = abs(CubicSpline(grid, g_grid)(q_probe) / g_probe - 1)
assert err_table_f > 1e3 * err_table_g

# ---------------------- worked example: inverse mass of lowest band at Gamma
edges = np.array([A_CELL, A_CELL, C_CELL])
G = np.array([[i, j, k] for i in range(-6, 7) for j in range(-6, 7)
              for k in range(-6, 7)]) * (2 * pi / edges)
G = G[0.5 * np.sum(G**2, axis=1) <= E_CUT]
origin = int(np.argmin(np.sum(G**2, axis=1)))
assert np.all(G[origin] == 0)


def inverse_mass(zero_p_gradient=False, zero_d_hessian=False):
    n = len(G)
    H = np.diag(0.5 * np.sum(G**2, axis=1)).astype(complex)
    H1 = np.array([np.diag(G[:, a]) for a in range(3)]).astype(complex)
    H2 = np.einsum('ab,ij->abij', np.eye(3), np.eye(n)).astype(complex)
    for l, D in STRENGTH.items():
        B, dB, ddB = projector(l, G)
        if l == 1 and zero_p_gradient:
            dB[:, :, origin] = 0
        if l == 2 and zero_d_hessian:
            ddB[:, :, :, origin] = 0
        H += D * B.T @ B.conj()
        for a in range(3):
            half = dB[a].T @ B.conj()
            H1[a] += D * (half + half.conj().T)
            for b in range(3):
                half = ddB[a, b].T @ B.conj() + dB[a].T @ dB[b].conj()
                H2[a, b] += D * (half + half.conj().T)
    energy, states = np.linalg.eigh(H)
    c = states[:, 0]
    first = np.array([states[:, 1:].conj().T @ H1[a] @ c for a in range(3)])
    direct = np.einsum('i,abij,j->ab', c.conj(), H2, c).real
    coupling = 2 * ((first.conj() / (energy[0] - energy[1:])) @ first.T).real
    return direct + coupling, direct, coupling, energy, abs(c[origin])**2


def conventional_levels(k, strength):
    """Eigenvalues from f_l and Legendre polynomials, fixed basis."""
    q = G + k
    length = np.linalg.norm(q, axis=1)
    unit = q / np.where(length > 0, length, 1.0)[:, None]
    angle = np.clip(unit @ unit.T, -1, 1)
    H = np.diag(0.5 * length**2)
    for l, D in strength.items():
        f = spherical_jn(l, np.outer(length, R)) @ (WR * R**2 * beta(l, R))
        H += (D * 4 * pi * (2 * l + 1) / OMEGA
              * np.outer(f, f) * eval_legendre(l, angle))
    return np.linalg.eigvalsh(H)


mass, direct, coupling, energy, weight_zero = inverse_mass()
mass_no_p = inverse_mass(zero_p_gradient=True)[0]
mass_no_d = inverse_mass(zero_d_hessian=True)[0]
gap = energy[1] - energy[0]
assert gap > 0.05                      # nondegenerate perturbation theory

# The p channel moves only odd levels at Gamma. Find the strength at which
# an odd level meets the lowest even level, and check it by diagonalization.
gamma = np.zeros(3)
B_p = projector(1, G)[0]
response = np.sum(np.abs(B_p)**2 / (0.5 * np.sum(G**2, axis=1) - energy[0]),
                  axis=1)
D_cross = -1 / np.max(response)
levels_cross = conventional_levels(gamma, {**STRENGTH, 1: D_cross})
assert D_cross < STRENGTH[1]
assert np.max(np.abs(levels_cross[:2] - energy[0])) < 1e-9
D_double = 2 * STRENGTH[1]
levels_double = conventional_levels(gamma, {**STRENGTH, 1: D_double})
gap_double = levels_double[1] - levels_double[0]

h = 0.005
directions = {'x': np.array([1.0, 0, 0]), 'z': np.array([0, 0, 1.0]),
              'oblique': np.array([1.0, 2.0, 2.0]) / 3}
curvature = {}
e_zero = conventional_levels(gamma, STRENGTH)[0]
assert abs(e_zero - energy[0]) < 1e-11
for name, d in directions.items():
    e = [conventional_levels(s * h * d, STRENGTH)[0] for s in (-2, -1, 1, 2)]
    curvature[name] = (-e[0] + 16 * e[1] - 30 * e_zero
                       + 16 * e[2] - e[3]) / (12 * h * h)
err_mass = max(abs(curvature[name] - d @ mass @ d)
               for name, d in directions.items())
assert err_mass < 1e-6                 # truncation of the finite difference
assert abs(mass_no_p[0, 0] - curvature['x']) > 1e-3
assert abs(mass_no_p[2, 2] - curvature['z']) > 1e-3

g_zero = [radial(l, 0, np.array([0.0]))[0] for l in range(3)]
B1, dB1, _ = projector(1, np.zeros((1, 3)))
p_term = 2 * STRENGTH[1] * np.sum(np.abs(dB1[0, :, 0])**2)
p_formula = 24 * pi * STRENGTH[1] * g_zero[1]**2 / OMEGA
assert abs(p_term - p_formula) < 1e-12
assert np.max(np.abs(B1)) == 0.0

# ---------------------------------------------------------------- output
print(f"cell edges a, c: {A_CELL:.1f}, {C_CELL:.1f} bohr")
print(f"cell volume: {OMEGA:.1f} bohr^3")
print(f"projector radius r_c: {R_C:.1f} bohr")
print("D_0, D_1, D_2:", *[f"{d:.1f}" for d in STRENGTH.values()], "hartree")
print(f"cutoff: {E_CUT:.1f} hartree; plane waves: {len(G)}")
for l in range(3):
    print(f"l={l}: amplitude A_l = {AMPLITUDE[l]:.6f} bohr^-({2*l+3}/2), "
          f"g_l(0) = {g_zero[l]:.6f} bohr^({2*l+3}/2)")
print(f"|B_1x| at q=0: {abs(B1[2, 0]):.1f} (dimensionless)")
print(f"|dB_1x/dq_x| at q=0: {abs(dB1[0, 2, 0]):.6f} bohr")
print(f"max error scaled Bessel, relative: {err_chi:.1e}")
print(f"max error solid harmonics l<=6: {err_solid:.1e}")
print(f"max error derivative rules vs differences: {err_rule:.1e}")
print(f"max error g_l vs closed form, relative: {err_radial:.1e}")
print(f"max error g_l vs moment series, relative: {err_moment:.1e}")
print(f"max error B vs volume integral: {err_value:.1e} (dimensionless)")
print(f"max error gradient vs volume integral: {err_grad:.1e} bohr")
print(f"max error Hessian vs volume integral: {err_hess:.1e} bohr^2")
print("relative error of j_2(x)/x^2 for x from 0.001 to 0.002:")
print(f"  trigonometric closed form: {err_trig:.1e}")
print(f"  accurate j_2, then division: {err_division:.1e}")
print(f"  power series: {err_series:.1e}")
print(f"table spacing {spacing} bohr^-1, probe q = {q_probe} bohr^-1, l=2:")
print(f"  relative error, spline of f_2 then division: {err_table_f:.1e}")
print(f"  relative error, spline of g_2: {err_table_g:.1e}")
print(f"lowest energy at Gamma: {energy[0]:.6f} hartree")
print(f"gap to next state: {gap:.6f} hartree")
print(f"D_1 where an odd level meets this state: {D_cross:.6f} hartree")
print(f"gap of two lowest levels at D_1 = {D_double:.1f} hartree: "
      f"{gap_double:.6f} hartree")
print(f"weight of G=0 in lowest state: {weight_zero:.6f}")
print(f"direct p term for G=0 plane wave: {p_term:.6f} (1/m_e)")
print(f"finite-difference step in k: {h} bohr^-1")
for name, a in (('xx', 0), ('zz', 2)):
    print(f"inverse mass {name}, in 1/m_e:")
    print(f"  second-derivative part: {direct[a, a]:.6f}")
    print(f"  coupling part: {coupling[a, a]:.6f}")
    print(f"  total: {mass[a, a]:.6f}")
    print(f"  finite differences: {curvature[name[0]]:.6f}")
    print(f"  l=1 gradient zeroed at q=0: {mass_no_p[a, a]:.6f}")
    print(f"  l=2 Hessian zeroed at q=0: {mass_no_d[a, a]:.6f}")
    print(f"  effective mass: {1 / mass[a, a]:.6f} m_e")
print(f"max inverse-mass difference, 3 directions: {err_mass:.1e} (1/m_e)")
print("all assertions hold")
```

Printed output:

```
cell edges a, c: 6.0, 8.0 bohr
cell volume: 288.0 bohr^3
projector radius r_c: 2.0 bohr
D_0, D_1, D_2: 1.0 -1.0 3.0 hartree
cutoff: 6.0 hartree; plane waves: 213
l=0: amplitude A_l = 2.344922 bohr^-(3/2), g_l(0) = 0.952857 bohr^(3/2)
l=1: amplitude A_l = 2.791015 bohr^-(5/2), g_l(0) = 0.412410 bohr^(5/2)
l=2: amplitude A_l = 2.720345 bohr^-(7/2), g_l(0) = 0.123682 bohr^(7/2)
|B_1x| at q=0: 0.0 (dimensionless)
|dB_1x/dq_x| at q=0: 0.149210 bohr
max error scaled Bessel, relative: 2.1e-15
max error solid harmonics l<=6: 8.0e-16
max error derivative rules vs differences: 1.1e-07
max error g_l vs closed form, relative: 1.1e-14
max error g_l vs moment series, relative: 2.7e-15
max error B vs volume integral: 3.6e-15 (dimensionless)
max error gradient vs volume integral: 8.3e-16 bohr
max error Hessian vs volume integral: 8.6e-16 bohr^2
relative error of j_2(x)/x^2 for x from 0.001 to 0.002:
  trigonometric closed form: 1.3e-02
  accurate j_2, then division: 4.2e-15
  power series: 2.2e-16
table spacing 0.05 bohr^-1, probe q = 0.001 bohr^-1, l=2:
  relative error, spline of f_2 then division: 6.9e-02
  relative error, spline of g_2: 4.1e-09
lowest energy at Gamma: 0.020331 hartree
gap to next state: 0.243799 hartree
D_1 where an odd level meets this state: -2.043162 hartree
gap of two lowest levels at D_1 = -2.0 hartree: 0.019237 hartree
weight of G=0 in lowest state: 0.983756
direct p term for G=0 plane wave: -0.044527 (1/m_e)
finite-difference step in k: 0.005 bohr^-1
inverse mass xx, in 1/m_e:
  second-derivative part: 0.975314
  coupling part: -0.104624
  total: 0.870690
  finite differences: 0.870690
  l=1 gradient zeroed at q=0: 0.965312
  l=2 Hessian zeroed at q=0: 0.870474
  effective mass: 1.148514 m_e
inverse mass zz, in 1/m_e:
  second-derivative part: 0.974655
  coupling part: -0.167676
  total: 0.806980
  finite differences: 0.806980
  l=1 gradient zeroed at q=0: 0.931232
  l=2 Hessian zeroed at q=0: 0.807411
  effective mass: 1.239189 m_e
max inverse-mass difference, 3 directions: 5.3e-09 (1/m_e)
all assertions hold
```
